# The regularised determinant of the partial-wave Coulomb kernel: a program that tests the result

```python
"""
Result under test (Hartree atomic units, E = -k^2/2, nu = Z/k):
the symmetrised partial-wave Coulomb kernel nu*A_l, with
    A_l(x,y) = 2 I_{l+1/2}(min(x,y)) K_{l+1/2}(max(x,y)),   x = k r,
is Hilbert-Schmidt (norm^2 = |nu|^2 psi'(l+1) for real k > 0), is not trace class (its trace
grows like nu ln X with the cut-off X), and has the regularised determinant
    det2(1 - nu A_l) = l! exp(-nu psi(l+1)) / Gamma(l+1-nu).
l: angular momentum, Z: nuclear charge, psi: digamma function.
"""
import numpy as np
import mpmath as mp
from math import factorial
from scipy.integrate import quad
from scipy.special import (ive, kve, eval_genlaguerre, roots_legendre,
                           digamma, polygamma)

mp.mp.dps = 30


def kernel(l, x, y):
    """A_l(x,y) for real positive x, y, with exponentials combined safely."""
    small, large = np.minimum(x, y), np.maximum(x, y)
    return 2 * ive(l + 0.5, small) * kve(l + 0.5, large) * np.exp(small - large)


def closed_form(l, nu):
    nu = mp.mpmathify(nu)
    return complex(mp.factorial(l) * mp.exp(-nu * mp.digamma(l + 1))
                   * mp.rgamma(l + 1 - nu))


def sturmian(l, n, x):
    """Orthonormal Laguerre function, claimed eigenfunction of A_l."""
    norm = np.sqrt(2.0**(2*l + 2) * factorial(n - l - 1) / factorial(n + l))
    return (norm * x**(l + 0.5) * np.exp(-x)
            * eval_genlaguerre(n - l - 1, 2*l + 1, 2*x))


# --- pointwise comparison A_l <= A_0 and explicit form of A_0 ---------------
grid = np.logspace(-3, 2, 120)
gx, gy = np.meshgrid(grid, grid)
for l in (1, 2, 3):
    assert np.all(kernel(l, gx, gy) <= kernel(0, gx, gy) * (1 + 1e-11))
lo, hi = np.minimum(gx, gy), np.maximum(gx, gy)
explicit0 = (np.exp(lo - hi) - np.exp(-lo - hi)) / np.sqrt(gx * gy)
assert np.allclose(kernel(0, gx, gy), explicit0, rtol=1e-9, atol=1e-14)

# --- eigenfunctions: integrate the kernel against them ----------------------
worst_eig = 0.0
for l in (0, 1, 2):
    for n in range(l + 1, l + 4):
        for x in (0.7, 3.0):
            def integrand(y):
                return kernel(l, x, y) * sturmian(l, n, y)
            image = (quad(integrand, 0, x, epsabs=1e-11)[0]
                     + quad(integrand, x, 60, epsabs=1e-11, limit=200)[0])
            worst_eig = max(worst_eig, abs(image - sturmian(l, n, x) / n))
        for m in range(l + 1, n + 1):
            overlap = quad(lambda y: sturmian(l, n, y) * sturmian(l, m, y),
                           0, 60, epsabs=1e-11, limit=200)[0]
            assert abs(overlap - (n == m)) < 1e-7
assert worst_eig < 1e-7
print(f"max |A phi_n - phi_n/n|, l=0..2, three n each: {worst_eig:.1e}")

# --- Hilbert-Schmidt norm from the double integral of the kernel ------------
step = 0.1
s = np.linspace(-20, 10, 301)
p = np.linspace(-20, 4, 241)
ws = np.full(s.size, step)
ws[[0, -1]] *= 0.5
c, u = np.exp(s)[:, None], np.exp(p)[None, :]
for l in (0, 1, 2):
    density = 8 * (ive(l + 0.5, c) * kve(l + 0.5, c + u))**2 * np.exp(-2*u)
    # beyond the last c the inner integral is 1/c^2, which integrates to 1/c
    hs = float(np.sum(ws[:, None] * step * density * c * u)) + np.exp(-s[-1])
    target = float(polygamma(1, l + 1))
    assert abs(hs - target) < 2e-6
    print(f"l={l}: HS norm^2 by quadrature {hs:.6f}, psi'(l+1) {target:.6f}")


# --- logarithmic growth of the trace ----------------------------------------
def cut_trace(l, X):
    def f(q):
        x = np.exp(q)
        return x * 2 * ive(l + 0.5, x) * kve(l + 0.5, x)
    return (quad(f, -30, 0, epsabs=1e-11, limit=200)[0]
            + quad(f, 0, np.log(X), epsabs=1e-11, limit=200)[0])


for X in (10, 100, 1000):
    print(f"l=0: trace of A cut at x={X}: {cut_trace(0, X):.5f}")
for l in (0, 1, 2):
    constant = cut_trace(l, 1000.0) - np.log(2000.0)
    assert abs(constant + digamma(l + 1)) < 1e-5
    print(f"l={l}: trace(1000)-ln(2000) = {constant:.5f}, "
          f"-psi(l+1) = {-digamma(l + 1):.5f}")

# --- determinant of the discretised kernel ----------------------------------
NODES = {N: roots_legendre(N) for N in (600, 1200)}


def discretised(l, k, R, N):
    """Symmetric quadrature matrix of 2 I(k r<) K(k r>) on 0 < r < R."""
    t, w = NODES[N]
    t, w = 0.5 * (t + 1), 0.5 * w
    r, weight = R * t**2, 2 * R * t * w
    root = np.sqrt(weight)
    left = ive(l + 0.5, k * r) * root
    right = kve(l + 0.5, k * r) * root
    phase = np.exp(np.real(k) * r[:, None] - k * r[None, :])
    upper = np.triu(2 * np.outer(left, right) * phase)
    return upper + np.triu(upper, 1).T


def cut_determinants(l, Z, k, R):
    """det and det2 for the potential cut at R, extrapolated in grid size."""
    dets, det2s = [], []
    for N in (600, 1200):
        M = discretised(l, k, R, N)
        sign, logabs = np.linalg.slogdet(np.eye(N) - Z * M)
        d = sign * np.exp(logabs)
        dets.append(d)
        det2s.append(d * np.exp(Z * np.trace(M)))
    return (4*dets[1] - dets[0]) / 3, (4*det2s[1] - det2s[0]) / 3


def wronskian_ratio(l, Z, k, R):
    """Regular Coulomb solution matched at R to the free decaying solution."""
    k, R = mp.mpmathify(k), mp.mpf(R)

    def wronskian(nu):
        def regular(r):
            return (r**(l + 1) * mp.exp(-k*r)
                    * mp.hyp1f1(l + 1 - nu, 2*l + 2, 2*k*r))

        def decaying(r):
            return mp.sqrt(r) * mp.besselk(l + mp.mpf(1)/2, k*r)
        return (mp.diff(regular, R) * decaying(R)
                - regular(R) * mp.diff(decaying, R))
    return complex(wronskian(Z / k) / wronskian(mp.mpf(0)))


def show(z):
    z = complex(z)
    return f"{z.real:.5f}" if abs(z.imag) < 1e-12 else f"{z:.5f}"


Z = 1.0
for l, k in ((0, 1.25), (0, 0.625), (1, 0.625), (2, 1 + 0.5j)):
    nu, energy = Z / k, -k**2 / 2
    cut = [20 / np.real(k), 40 / np.real(k), 80 / np.real(k)]
    results = [cut_determinants(l, Z, k, R) for R in cut]
    jost = wronskian_ratio(l, Z, k, cut[0])
    assert abs(results[0][0] / jost - 1) < 2e-4
    d20, d40, d80 = [pair[1] for pair in results]
    limit = (8*d80 - 6*d40 + d20) / 3       # removes 1/R and 1/R^2 terms
    exact = closed_form(l, nu)
    assert abs(limit / exact - 1) < 5e-4
    print(f"case l={l}, Z=1, k={k} 1/bohr: nu={show(nu)}, "
          f"E={show(energy)} hartree")
    print(f"  cut at R={cut[0]:.1f} bohr: det from kernel "
          f"{show(results[0][0])}, from Wronskian {show(jost)}")
    print(f"  det2 at the three cut-offs: {show(d20)}, {show(d40)}, {show(d80)}")
    print(f"  det2 extrapolated {show(limit)}, closed form {show(exact)}, "
          f"rel. dev. {abs(limit/exact - 1):.1e}")

# --- leading eigenvalues of the kernel, without using eigenfunctions --------
for l in (0, 1):
    values = np.linalg.eigvalsh(discretised(l, 1.0, 80.0, 1200))[::-1][:4]
    assert np.allclose(values, 1 / np.arange(l + 1, l + 5), atol=5e-4)
    print(f"l={l}: leading eigenvalues of A:",
          ", ".join(f"{v:.4f}" for v in values))

# --- product over levels: bare product vanishes, regularised one converges --
l, nu = 0, 0.8
for N in (100, 10000, 1000000):
    levels = np.arange(l + 1, N + 1, dtype=float)
    bare = np.exp(np.sum(np.log1p(-nu / levels)))
    regularised = bare * np.exp(nu * np.sum(1 / levels))
    print(f"l=0, nu=0.8, levels to N={N}: bare product {bare:.3e}, "
          f"regularised {regularised:.6f}")
assert abs(regularised / closed_form(l, nu).real - 1) < 2e-6

# --- cut-off determinant times (2kR)^nu tends to l!/Gamma(l+1-nu) -----------
k = 1.25
limit_value = float(mp.factorial(l) * mp.rgamma(l + 1 - mp.mpf(nu)))
deviations = []
for X in (10, 100, 1000):
    scaled = wronskian_ratio(l, Z, k, X / k).real * (2.0 * X)**nu
    deviations.append(abs(scaled / limit_value - 1))
    print(f"l=0, nu=0.8, kR={X}: (2kR)^nu det = {scaled:.6f}")
print(f"  limit l!/Gamma(l+1-nu) = {limit_value:.6f}")
assert deviations[2] < 2e-3 and 8 < deviations[1] / deviations[2] < 12

# --- square-integrable bound at complex k -----------------------------------
k = 1 + 0.5j
r = np.logspace(-4, 3, 200)
small, large = np.meshgrid(r, r, indexing="ij")
ordered = small <= large
bound = 0.0
for l in (0, 1, 2):
    size = 2 * np.abs(np.outer(ive(l + 0.5, k*r), kve(l + 0.5, k*r)))
    ratio = size * np.sqrt(large / small) * (1 + abs(k) * small)
    bound = max(bound, float(np.max(ratio[ordered])))
assert bound < 5
print(f"k=1+0.5i, l=0..2: largest constant C in kernel bound {bound:.3f}")

print("verified")
```

It prints:

```
max |A phi_n - phi_n/n|, l=0..2, three n each: 1.3e-15
l=0: HS norm^2 by quadrature 1.644934, psi'(l+1) 1.644934
l=1: HS norm^2 by quadrature 0.644934, psi'(l+1) 0.644934
l=2: HS norm^2 by quadrature 0.394934, psi'(l+1) 0.394934
l=0: trace of A cut at x=10: 3.57295
l=0: trace of A cut at x=100: 5.87553
l=0: trace of A cut at x=1000: 8.17812
l=0: trace(1000)-ln(2000) = 0.57722, -psi(l+1) = 0.57722
l=1: trace(1000)-ln(2000) = -0.42278, -psi(l+1) = -0.42278
l=2: trace(1000)-ln(2000) = -0.92278, -psi(l+1) = -0.92278
case l=0, Z=1, k=1.25 1/bohr: nu=0.80000, E=-0.78125 hartree
  cut at R=16.0 bohr: det from kernel 0.01158, from Wronskian 0.01158
  det2 at the three cut-offs: 0.35143, 0.34849, 0.34706
  det2 extrapolated 0.34566, closed form 0.34566, rel. dev. 4.6e-06
case l=0, Z=1, k=0.625 1/bohr: nu=1.60000, E=-0.19531 hartree
  cut at R=32.0 bohr: det from kernel -0.00079, from Wronskian -0.00079
  det2 at the three cut-offs: -0.72890, -0.70393, -0.69229
  det2 extrapolated -0.68122, closed form -0.68116, rel. dev. 8.6e-05
case l=1, Z=1, k=0.625 1/bohr: nu=1.60000, E=-0.19531 hartree
  cut at R=32.0 bohr: det from kernel 0.00132, from Wronskian 0.00132
  det2 at the three cut-offs: 0.24522, 0.23686, 0.23295
  det2 extrapolated 0.22922, closed form 0.22921, rel. dev. 5.5e-05
case l=2, Z=1, k=(1+0.5j) 1/bohr: nu=0.80000-0.40000j, E=-0.37500-0.50000j hartree
  cut at R=20.0 bohr: det from kernel 0.04626+0.05985j, from Wronskian 0.04626+0.05985j
  det2 at the three cut-offs: 0.90295+0.11809j, 0.90056+0.12610j, 0.89931+0.13003j
  det2 extrapolated 0.89803+0.13392j, closed form 0.89803+0.13391j, rel. dev. 1.0e-05
l=0: leading eigenvalues of A: 1.0000, 0.5000, 0.3334, 0.2501
l=1: leading eigenvalues of A: 0.5000, 0.3334, 0.2501, 0.2001
l=0, nu=0.8, levels to N=100: bare product 5.467e-03, regularised 0.346768
l=0, nu=0.8, levels to N=10000: bare product 1.374e-04, regularised 0.345674
l=0, nu=0.8, levels to N=1000000: bare product 3.452e-06, regularised 0.345663
l=0, nu=0.8, kR=10: (2kR)^nu det = 0.225451
l=0, nu=0.8, kR=100: (2kR)^nu det = 0.218528
l=0, nu=0.8, kR=1000: (2kR)^nu det = 0.217895
  limit l!/Gamma(l+1-nu) = 0.217825
k=1+0.5i, l=0..2: largest constant C in kernel bound 2.016
verified
```
